# Joint or factorized posterior for several superposed telegraph traps

## Definitions and the setting

A record $y_1,\dots,y_T$ of the threshold voltage of a small transistor is sampled at interval $\Delta t$. It contains $K$ oxide traps. Trap $k$ has the state $s_k(t)=1$ when it holds an electron and $0$ when it is empty. A captured electron raises the threshold by the step height $d_k>0$:

$$y_t=V_0+\sum_{k=1}^K d_k s_k(t)+\text{noise}.$$

The noise is Gaussian, independent from sample to sample, with standard deviation $\sigma$. The traps switch independently at constant rates, $K$ is known, and each first state has probability $1/2$. This is a factorial hidden Markov model. Voltages are in mV, times in ms, and logarithms are natural.

The setting is the form of the posterior, the distribution of trap histories given the record. The joint option keeps all $2^K$ trap configurations. The product option writes $Q=\prod_kQ_k$, with one Markov chain per trap. The choice resembles that between a full configuration expansion and a self-consistent Hartree product in an electronic-structure program: in the product, each trap feels the mean occupations of the others.

## From time constants to sampled probabilities

Let $\tau_c$ be the mean time a trap stays empty and $\tau_e$ the mean time it stays filled. Its filled probability $p$ obeys $\dot p=(1-p)/\tau_c-p/\tau_e$. With $\kappa=1/\tau_c+1/\tau_e$ the solution is

$$p(t)=\frac1{\kappa\tau_c}+\Big[p(0)-\frac1{\kappa\tau_c}\Big]e^{-\kappa t}.$$

Setting $p(0)=0$ gives the capture probability $p_c$ per sample. Setting $p(0)=1$ and taking $1-p$ gives the emission probability $p_e$:

$$p_c=\frac{1-e^{-\kappa\Delta t}}{\kappa\tau_c},\qquad p_e=\frac{1-e^{-\kappa\Delta t}}{\kappa\tau_e}.$$

Their sum is $1-e^{-\kappa\Delta t}$, so that

$$\kappa=-\frac{\ln(1-p_c-p_e)}{\Delta t},\qquad \tau_c=\frac{p_c+p_e}{p_c\kappa},\qquad \tau_e=\frac{p_c+p_e}{p_e\kappa}.$$

These formulas include unseen double switches between samples. The inversion needs $p_c+p_e<1$; when the sum is close to 1, successive samples hardly remember each other and the rates are poorly determined.

## What the joint option costs

Let $b_t(s)$ be the Gaussian density of $y_t$ in configuration $s$, and $P$ the joint transition matrix. The forward weights and backward weights are

$$\alpha_t(s')=b_t(s')\sum_s\alpha_{t-1}(s)P(s,s'),$$
$$\beta_t(s)=\sum_{s'}P(s,s')b_{t+1}(s')\beta_{t+1}(s'),$$

with $\alpha_1=2^{-K}b_1$ and $\beta_T=1$. The likelihood is $p(y)=\sum_s\alpha_T(s)$, and the posterior of $s$ at time $t$ is $\alpha_t\beta_t/p(y)$.

A dense matrix–vector product needs $4^K$ multiplications. Independence makes $P$ a Kronecker product of $2\times2$ matrices, which can be applied one at a time. Each produces $2^K$ numbers with two multiplications apiece, so all $K$ need $K2^{K+1}$. For $K=3$ the counts are 64 and 48; for $K=8$ they are 65,536 and 4,096. Factoring lowers the base of the exponential from 4 to 2 but does not remove it.

Identical traps are an exception. The number $n$ of filled traps is then itself a Markov chain: the next number is a binomial count of survivors among $n$ plus a binomial count of captures among $K-n$. This needs $K+1$ states.

For arbitrary steps no such reduction is expected. Take one sample, integer $d_k$, $V_0=0$ and small $\sigma$. Then $2^K\sigma\sqrt{2\pi}\,p(y)$ approaches the number of subsets of the steps whose sum is the integer $y$. A fast exact likelihood for every case would therefore solve the subset-sum counting problem, which is believed to need more than polynomial time.

## What the product option solves

For any $Q$, Jensen's inequality gives

$$\ln p(y)=\ln E_Q\frac{p(s,y)}{Q(s)}\ge E_Q\ln\frac{p(s,y)}{Q(s)}\equiv L.$$

To improve one chain, hold the others fixed. Write $m_j(t)=E_Q[s_j(t)]$ and $R_k=y_t-V_0-\sum_{j\ne k}d_js_j$. The part of the log density that contains $s_k$ is

$$-\frac{(R_k-d_ks_k)^2}{2\sigma^2}\to\frac{d_kR_ks_k-d_k^2s_k^2/2}{\sigma^2}.$$

Since $s_k^2=s_k$, averaging over the other traps gives $h_k(t)s_k(t)$ with the field

$$h_k=\frac{d_k\big(y_t-V_0-\sum_{j\ne k}d_jm_j\big)-d_k^2/2}{\sigma^2}.$$

As a functional of $Q_k$, the bound is a constant minus the Kullback–Leibler divergence of $Q_k$ from $p_k(s_k)\exp(\sum_th_ks_k)/Z_k$, where $p_k$ is the prior chain. The divergence is smallest, zero, when the two agree. That is the update.

It needs a two-state recursion. With trap index suppressed, let $\pi_t$ be the predicted filled probability, $\pi_1=1/2$. Then

$$c_t=1-\pi_t+\pi_te^{h_t},\quad f_t=\frac{\pi_te^{h_t}}{c_t},\quad \pi_{t+1}=p_c+(1-p_c-p_e)f_t,$$

and $\ln Z=\sum_t\ln c_t$. Going backward from $m_T=f_T$, Bayes' rule gives

$$m_t=f_t\Big[\frac{(1-p_e)m_{t+1}}{\pi_{t+1}}+\frac{p_e(1-m_{t+1})}{1-\pi_{t+1}}\Big].$$

One sweep over all traps costs $O(TK)$. After self-consistency, $E_Q[\ln p_k-\ln Q_k]=\ln Z_k-\sum_th_km_k$. The mean squared residual is the square of the mean residual $r_t=y_t-V_0-\sum_kd_km_k$ plus the variances $d_k^2m_k(1-m_k)$. Hence

$$L=-T\ln(\sigma\sqrt{2\pi})-\sum_t\frac{r_t^2+\sum_kd_k^2m_k(1-m_k)}{2\sigma^2}+\sum_k\Big[\ln Z_k-\sum_th_km_k\Big].$$

No update lowers $L$, but the ascent can stop at a local maximum.

On one core, propagating one sample through the factored matrix took 486 µs for $K=12$ and 3,532 µs for $K=16$. One variational sweep took 8.9 and 11.4 µs per sample. These times depend on machine and code, and the sweep time must be multiplied by the number of sweeps and starts.

## What the product option discards

Let $\delta_k=s_k-m_k$. The exponent of the Gaussian expands as

$$-\frac{(r-\sum_kd_k\delta_k)^2}{2\sigma^2}=\frac{-r^2/2+\sum_k(rd_k\delta_k-d_k^2\delta_k^2/2)-\sum_{j<k}d_jd_k\delta_j\delta_k}{\sigma^2}.$$

With $\delta_k^2=s_k-2m_ks_k+m_k^2$, each single-trap term becomes

$$rd_k\delta_k-\frac{d_k^2\delta_k^2}{2}=s_k\Big(rd_k+d_k^2m_k-\frac{d_k^2}{2}\Big)-rd_km_k-\frac{d_k^2m_k^2}{2}.$$

The bracket is $\sigma^2h_k$, because $r+d_km_k$ is the residual without trap $k$. At a self-consistent point $\ln Q_k$ contains the same $h_ks_k$, so these terms cancel in $\ln p(s,y)-\ln Q(s)$. A constant and the pair terms remain:

$$\ln\frac{p(s,y)}{Q(s)}=L-W,\qquad W=\sum_t\sum_{j<k}\frac{d_jd_k}{\sigma^2}\delta_j\delta_k.$$

The constant is $L$ because $E_Q[W]=0$. Multiplying $e^{L-W}$ by $Q$ and summing over histories gives

$$\ln p(y)-L=\ln E_Q[e^{-W}].$$

The loss thus comes from correlations between traps, which arise because they share one measured voltage. At a poor local maximum the same average also counts better histories that $Q$ has missed.

### Weak coupling

For small $W$ the logarithm is half the variance of $W$ to leading order. Different pairs do not mix, since each cross term leaves a factor with zero mean. With $C_k(t,t')$ the covariance of $s_k$ under $Q_k$,

$$\ln p(y)-L\simeq\frac12\sum_{j<k}\Big(\frac{d_jd_k}{\sigma^2}\Big)^2\sum_{t,t'}C_jC_k.$$

For a two-state chain, $C_k(t,t')$ with $t'>t$ is $v_k(t)=m_k(1-m_k)$ times the product of the one-step memories $\rho_k(u)$ for $u=t,\dots,t'-1$. Here $\rho_k(u)$ is the probability of being filled at $u+1$ if filled at $u$, minus that if empty at $u$. The double sum is then $\sum_tv_jv_k(1+2G_t)$, with $G_t=\rho_j\rho_k(1+G_{t+1})$ and $G_T=0$, so it costs $O(T)$ per pair.

As an example, take 60 simulated samples with three traps, steps in the ratio 1 : 0.8 : 0.6, $p_c=(0.05,0.08,0.04)$ and $p_e=(0.07,0.05,0.09)$. With the largest $d/\sigma=0.2$, the gap is 0.0186 and the estimate 0.0192. At $d/\sigma=0.05$ they are $8.90\times10^{-5}$ and $8.91\times10^{-5}$. At these mean dwell times of 11 to 25 samples, small steps make the product accurate as a posterior, although each trap is then also hard to see. For slower traps the terms of $W$ add up over a longer dwell, so the steps must be smaller still.

### Identical traps

Take two identical traps with $d/\sigma=6$, $p_c=p_e=0.01$, and a noiseless record that rises by one step for 30 samples and returns. Either trap may have held the electron, so the exact filled probabilities are 0.5 and 0.5, with covariance $-0.25$. Started from empty traps, the product assigns probabilities 1 and 0. It reports certainty where the data contain none.

If $Q$ covers one of two equally likely histories, the gap is $\ln2=0.693$. The exact posterior also contains histories in which the electron changes trap at one of the 29 interior steps. Each has relative weight $p_cp_e/[(1-p_c)(1-p_e)]=1.02\times10^{-4}$, which adds $\ln(1+0.00296)=0.003$. The computed gap is 0.696 per episode for one, two and three episodes separated by 20 samples. The loss therefore grows with the record in this case.

## Learning the parameters

Expectation maximization (EM) alternates between the posterior and the parameters. Let $n_{ab}$ be the expected number of steps of one trap from state $a$ to $b$. The terms containing $p_c$ are $n_{01}\ln p_c+n_{00}\ln(1-p_c)$. Setting the derivative to zero, and doing likewise for $p_e$, gives

$$p_c=\frac{n_{01}}{n_{00}+n_{01}},\qquad p_e=\frac{n_{10}}{n_{10}+n_{11}}.$$

For the voltages, let $x=(1,s_1,\dots,s_K)$ and $\theta=(V_0,d_1,\dots,d_K)$. Minimizing the expected squared residual gives

$$\sum_tE[xx^{\mathsf T}]\,\theta=\sum_ty_tE[x],\qquad \sigma^2=\frac1T\sum_tE[(y_t-\theta\cdot x)^2].$$

The joint option supplies $E[s_js_k]$ with its correlations; the product option replaces it by $m_jm_k$ for $j\ne k$. Exact EM does not lower $\ln p(y)$. Variational EM does not lower $L=\ln p(y)-\text{gap}$, so its estimates are drawn towards parameters with a small gap.

## A three-trap transistor

Consider an n-channel Si/SiO₂ transistor with $W_g=100$ nm, $L_g=50$ nm and oxide thickness $t_{ox}=2$ nm at 300 K. An electron at depth $x$ from the channel adds a field $q/(\varepsilon W_gL_g)$ between itself and the gate. The gate voltage that restores the channel field is this field times $t_{ox}-x$. A factor $g$ allows for uneven current flow:

$$d=g\,\frac{q\,t_{ox}}{\varepsilon W_gL_g}\Big(1-\frac x{t_{ox}}\Big).$$

The prefactor is 1.856 mV for relative permittivity 3.9. Depths 0.3, 0.5 and 0.7 nm with $g=1.6$, 1.0 and 0.6 give steps of 2.524, 1.392 and 0.724 mV; the first is $1.6\times1.856\times0.85$. The chosen times are $\tau_c=(90,25,110)$ ms and $\tau_e=(60,40,80)$ ms. A simulated record has 4,000 samples at 1 ms with $\sigma=0.4$ mV, and contains 24, 63 and 22 captures.

### Posterior at the true parameters

Assigning each sample to its more probable state, the joint posterior is wrong in 0.0, 0.6 and 0.8% of samples for traps 1, 2 and 3. Started from $m=1/2$, the product is wrong in 2.6, 3.5 and 2.6%, and its gap is 475. Annealing, with $\sigma$ first multiplied by 6 and lowered in stages to its true value, ends at a worse gap of 513. Started from the filled probabilities of the joint posterior, however, the product is wrong in only 0.0, 0.6 and 0.9%, and its gap is 4.1. Almost all of the 475 is therefore due to a poor local maximum, not to the product form itself.

For the start from $m=1/2$ the second-order estimate is 2.0, against the actual gap of 475. The average of $e^{-W}$ cannot exceed its largest value, so some history has $-W\ge475$. Such histories have so little weight in $Q$ that they barely enter the variance. A small second-order estimate therefore does not certify a product posterior.

The fields show how a wrong assignment can lock. Ignoring the prior and the noise, an empty trap stays empty while the residual left by the others is below $d_k/2$, because then $h_k<0$. Suppose trap 1 alone is filled, but $Q$ has filled traps 2 and 3. The residual is $2.524-1.392-0.724=0.408$ mV, below $d_1/2=1.262$ mV, so trap 1 stays empty. Emptying trap 2 or 3 alone would worsen the fit. The correct answer needs all three to change together.

If traps 1 and 3 are filled and $Q$ has 2 and 3, the residual is $2.524-1.392=1.132$ mV. This too is below 1.262 mV, so without noise it locks. The margin of 0.13 mV is smaller than $\sigma$, however, so a favourable run of noise can release it. A level error $\Delta$ costs on average $\Delta^2/2\sigma^2$ per sample: 0.52 in the first case and 4.0 in the second. The gap also counts the improbable switches needed to enter and leave a wrong assignment. The contributions of single episodes were not computed.

### Fitted parameters

Both EM versions start from steps of 3.0, 1.2 and 0.5 mV, $\sigma=1$ mV, $p_c=p_e=0.03$ and $V_0=-0.14$ mV, the 5% quantile of the record. The variational version makes three sweeps per round.

- Exact EM gives steps of 2.52, 1.36 and 0.71 mV, $\tau_c=(110,24,111)$ ms and $\tau_e=(52,37,84)$ ms.
- Variational EM gives steps of 2.56, 1.31 and 0.74 mV, $\tau_c=(113,24,64)$ ms and $\tau_e=(56,39,38)$ ms.

In this variational fit the step heights are within 6% of the truth, but the times of the weakest trap fall 42 and 52% below their true values. The starting point is to blame. Started from the exact fit and its filled probabilities, variational EM gives steps of 2.52, 1.36 and 0.71 mV, $\tau_c=(110,24,110)$ ms and $\tau_e=(52,38,84)$ ms, close to exact EM. Its bound $L$ is $-2970.2$, against $-3232.3$ from the first start.

The exact fit misses $\tau_c$ of trap 1 by 23%. With $N$ captures, the relative scatter of a mean dwell time is about $1/\sqrt N$ even if every switch is seen, here 20% for $N=24$. Changing the posterior does not cure a short record.

The log likelihood is $-2971.7$ at the truth, $-2966.0$ at the exact fit and $-2996.6$ at the first variational fit. Twice the difference between the first two is 11.5. For 11 fitted parameters, large-sample theory puts the 99.9% limit at 31.3, so the exact fit is compatible with the truth.

## Beside a real device

The dimensions, millivolt steps and millisecond times are rough typical values for a small transistor, not data from one device. Real traps may have more than two states, and real noise has slow components. To size one such fault, a fourth trap of 0.2 mV with both times 100 ms was added to the record and three traps were refitted. For five simulated histories of the fourth trap, the times of trap 3 fell by 0 to 11%, while those of the other traps changed by about 2% or less.

Other neglected effects, for these numbers, are:

- **Averaging within a sample:** the expected number of switches is 0.055 per sample, so up to about 5% of samples would have intermediate levels if the instrument averages over 1 ms.
- **Trap interaction:** a 2.5 mV threshold shift changes the ratio $\tau_c/\tau_e$ of the deepest trap by about 3%, if its level follows the fraction $x/t_{ox}$ of the gate voltage. For two traps at depth 0.3 nm and 10 nm apart, screened by the gate image alone, the filled one shifts the potential at the other by 2 mV, or 8% of $kT/q$, if the oxide permittivity is used everywhere. With silicon (relative permittivity 11.7, no carriers) below the oxide, the shift is 2.75 mV, or 11%.
- **Temperature:** with an assumed activation energy of 0.6 eV, rates change by 8% per kelvin.
- **Gate exchange:** a tunnelling estimate with a 3.1 eV barrier, mass $0.5m_0$ and 0.6 V across the oxide gives a gate-to-channel ratio of $10^{-3}$ for the deepest trap. The field is 3 MV/cm, below the roughly 10 MV/cm at which SiO₂ breaks down.

## Choosing the setting

Use the joint option while $2^K$ weights per sample fit the available time and memory. For three traps there is little reason to give up correlations. If the traps are identical, use the count of filled traps, and do not ask which one switched.

Use the product option for larger $K$ when the couplings $d_jd_k/\sigma^2$, summed over the samples of a typical dwell and over all pairs of traps, are weak, or as a source of starting values. The number of pairs grows as $K^2$, so couplings that are weak one by one can still add up. With strong couplings the product can still be accurate, as in the example, but an ordinary start may miss the good solution. Run several starts and keep the largest $L$ at fixed parameters, but do not rely on this to find the good solution. In three further simulated records of the example, the best of ten random starts still had a gap above 200 after 18 sweeps, against 2 to 5 when started from the joint posterior. Agreement between starts is not proof, and neither is a small second-order gap.

Before trusting the product, list pairs of trap sets whose summed steps differ by less than half the step of some trap that belongs to only one of the two sets. These are candidates for locking, whichever set is the true one. Such traps can be put in one block and treated jointly, with a product between blocks. Repeating the expansion above with the summed shift of each block leaves only pairs from different blocks in $W$. The cost is then exponential in the largest block instead of in $K$. In the example all three traps belong in one block, which is the joint option.

Blocks help only when the steps are few or well separated. Traps common to both sets cancel, which leaves $(3^K-1)/2$ comparisons, so the list itself becomes long. The $2^K$ summed steps also crowd together as $K$ grows. For eight steps drawn at random from an exponential distribution, all eight traps fell into one block in each of 60 draws, and nothing was saved.
